# The Six-Jump Vacancy Cycle in an Ordered B2 Crystal: a program that tests the result

```python
# RESULT UNDER TEST: in an ordered B2 crystal (A on sublattice alpha, B on beta)
# with one alpha vacancy V, the shortest nearest-neighbour walks that displace V
# and restore order have six jumps and run 1.5 times round a four-site ring:
# s0 -> s1 -> s2 -> s3 -> s0 -> s1 -> s2. There are 96 of them.
# Site coordinates are integers in units of a/2: all even = alpha, all odd = beta.
# u = e_AA - e_AB and w = e_BB - e_AB are bond energies; x2 is the energy of an
# unlike second-neighbour pair; Q0 is the barrier of a jump between equal energies.
# Saddle energy = Q0 + mean of the two end energies; nu = attempt frequency.
from itertools import product
import numpy as np
from scipy.constants import k as k_boltzmann, h as planck, e as charge
from scipy.integrate import quad
from scipy.special import expit

NEAR = list(product((-1, 1), repeat=3))
SECOND = [(2, 0, 0), (-2, 0, 0), (0, 2, 0), (0, -2, 0), (0, 0, 2), (0, 0, -2)]
ORIGIN = (0, 0, 0)


def add(p, q):
    return (p[0] + q[0], p[1] + q[1], p[2] + q[2])


def dist2(p, q):
    """Squared distance in units of a^2."""
    return sum((i - j) ** 2 for i, j in zip(p, q)) / 4


def host(site):
    return 'A' if site[0] % 2 == 0 else 'B'


def jump(changes, vacancy, target):
    new = dict(changes)
    new[vacancy] = new.get(target, host(target))
    new[target] = 'V'
    return new


def is_ordered(changes):
    for site, species in changes.items():
        if species != 'V' and species != host(site):
            return False
    return True


# --- exhaustive enumeration of all vacancy walks of one to six jumps ---
displaced = {n: [] for n in range(1, 7)}
returned = {n: 0 for n in range(1, 7)}


def explore(changes, path):
    n = len(path) - 1
    if n and is_ordered(changes):
        if path[-1] == ORIGIN:
            returned[n] += 1
        else:
            displaced[n].append(path)
    if n < 6:
        for step in NEAR:
            target = add(path[-1], step)
            explore(jump(changes, path[-1], target), path + (target,))


explore({ORIGIN: 'V'}, (ORIGIN,))

# --- four-site rings from geometry alone ---
rings = []
for s1 in NEAR:
    for step in NEAR:
        s2 = add(s1, step)
        if s2 == ORIGIN:
            continue
        for s3 in NEAR:
            if s3 != s1 and dist2(s2, s3) == 0.75:
                rings.append((ORIGIN, s1, s2, s3))
ring_walks = {r + r[:3] for r in rings}
assert all(len(displaced[n]) == 0 for n in range(1, 6))
assert set(displaced[6]) == ring_walks and len(displaced[6]) == 96

# ordered walks that end at the start are pure retracings: count them on a tree
tree = np.zeros(9)
tree[0] = 1
for n in range(1, 7):
    nxt = np.zeros(9)
    nxt[1] += 8 * tree[0]
    for depth in range(1, 8):
        nxt[depth + 1] += 7 * tree[depth]
        nxt[depth - 1] += tree[depth]
    tree = nxt
    assert returned[n] == tree[0]


def geometry(ring):
    s0, s1, s2, s3 = ring
    if dist2(s0, s2) == 2:
        return '[110]'
    return 'straight [100]' if dist2(s1, s3) == 2 else 'bent [100]'


kinds = {}
for r in rings:
    kinds.setdefault(geometry(r), []).append(r)
assert {g: len(v) for g, v in kinds.items()} == {
    '[110]': 24, 'straight [100]': 24, 'bent [100]': 48}

# --- follow labelled atoms through every cycle ---
sum_A = sum_B = 0.0
for s0, s1, s2, s3 in rings:
    label = {s1: s1, s2: s2, s3: s3}
    vac = s0
    for target in (s1, s2, s3, s0, s1, s2):
        label[vac] = label.pop(target)
        vac = target
    assert vac == s2 and label == {s0: s2, s1: s3, s3: s1}
    for now, before in label.items():
        if host(before) == 'A':
            sum_A += dist2(now, before)
        else:
            sum_B += dist2(now, before)
assert (sum_A, sum_B) == (120, 240)


# --- bond counting ---
def bond_counts(changes):
    """Numbers of AA and BB near pairs and of unlike second-neighbour pairs."""
    n_aa = n_bb = n_unlike = 0
    for site, species in changes.items():
        for shifts, near in ((NEAR, True), (SECOND, False)):
            for step in shifts:
                other = add(site, step)
                if other in changes and other < site:
                    continue
                pair = species + changes.get(other, host(other))
                if near:
                    n_aa += pair == 'AA'
                    n_bb += pair == 'BB'
                else:
                    n_unlike += pair in ('AB', 'BA')
    return n_aa, n_bb, n_unlike


def cycle_states(ring):
    states = [{ring[0]: 'V'}]
    walk = ring + ring[:3]
    for start, end in zip(walk, walk[1:]):
        states.append(jump(states[-1], start, end))
    return states


AA_LAW = [0, 0, 6, 6, 6, 0, 0]
BB_LAW = [0, 7, 7, 12, 7, 7, 0]
for r in rings:
    counts = [bond_counts(s) for s in cycle_states(r)]
    assert [c[0] for c in counts] == AA_LAW
    assert [c[1] for c in counts] == BB_LAW
    beta_ring = tuple(add(s, (1, 1, 1)) for s in r)
    counts = [bond_counts(s) for s in cycle_states(beta_ring)]
    assert [c[0] for c in counts] == BB_LAW
    assert [c[1] for c in counts] == AA_LAW

# --- worked example ---
a_nm, u, w, Q0, nu, T, x2 = 0.30, 0.05, 0.07, 0.60, 1e13, 1200.0, 0.01
kT = k_boltzmann * T / charge


def energy(changes, second=0.0):
    n_aa, n_bb, n_unlike = bond_counts(changes)
    return u * n_aa + w * n_bb + second * n_unlike


def profile(ring, second=0.0):
    E = np.array([energy(s, second) for s in cycle_states(ring)])
    S = Q0 + (E[1:] + E[:-1]) / 2
    assert np.all(S > E[1:]) and np.all(S > E[:-1])
    return E, S


def cycle_rate(S, thermal):
    return nu / np.sum(np.exp(S / thermal))


example = ((0, 0, 0), (1, 1, 1), (2, 2, 0), (1, 1, -1))
assert example in rings
E, S = profile(example)
k_cycle = cycle_rate(S, kT)

# steady master equation: start held at population 1, end held at 0
forward = nu * np.exp(-(S - E[:-1]) / kT)
backward = nu * np.exp(-(S - E[1:]) / kT)
M = np.zeros((5, 5))
source = np.zeros(5)
source[0] = -forward[0]
for i in range(5):
    M[i, i] = -(forward[i + 1] + backward[i])
    if i > 0:
        M[i, i - 1] = forward[i]
    if i < 4:
        M[i, i + 1] = backward[i + 1]
population = np.linalg.solve(M, source)
assert np.isclose(forward[5] * population[4], k_cycle, rtol=1e-8)

# vacancy diffusion coefficient against the decay of a long density wave
D_nm2 = 20 * k_cycle * a_nm ** 2
q = 1e-3 * np.array([0.3, 0.5, 0.8]) / a_nm
moves = np.array([r[2] for r in rings]) * a_nm / 2
decay = k_cycle * np.sum(2 * np.sin(moves @ q / 2) ** 2)
assert np.isclose(decay / (q @ q), D_nm2, rtol=1e-5)


# --- neglected: jumps and states shared by the 96 cycles, and dwell time ---
def key(changes):
    return frozenset((s, x) for s, x in changes.items() if x != host(s))


node_energy, edges = {}, set()
for r in rings:
    states = cycle_states(r)
    names = [key(s) for s in states]
    for name, state in zip(names, states):
        if name not in node_energy:
            node_energy[name] = energy(state)
    edges.update(frozenset(p) for p in zip(names, names[1:]))
start = key({ORIGIN: 'V'})
ends = {key({r[2]: 'V'}) for r in rings}
assert len(ends) == 18
inner = [start] + [n for n in node_energy if n != start and n not in ends]
index = {name: i for i, name in enumerate(inner)}
L = np.zeros((len(inner), len(inner)))
for edge in edges:
    p, r = tuple(edge)
    saddle = Q0 + (node_energy[p] + node_energy[r]) / 2
    for i, j in ((p, r), (r, p)):
        if i in index:
            rate = nu * np.exp(-(saddle - node_energy[i]) / kT)
            L[index[i], index[i]] -= rate
            if j in index:
                L[index[i], index[j]] += rate
back = np.linalg.solve(L[1:, 1:], -L[1:, 0])
shared_rate = L[0, 1:] @ (1 - back)
passage_rate = 1 / np.linalg.solve(L, -np.ones(len(inner)))[0]
isolated_rate = 96 * k_cycle
assert 0 < passage_rate < shared_rate < isolated_rate

# --- neglected: thermal antisites, from the cost of a distant A-B exchange ---
swap = {(0, 0, 0): 'B', (11, 11, 11): 'A'}
swap_energy = energy(swap)
assert np.isclose(swap_energy, 8 * (u + w))
antisite = np.exp(-swap_energy / (2 * kT))
shell = {add(s, step) for s in example for step in NEAR} - set(example)

# --- neglected: direct jumps and tunnelling ---
direct_barrier = kT * np.log(nu / (20 * k_cycle))
b = planck * nu / (charge * kT)
tunnel = quad(lambda y: np.exp(-y) * expit(2 * np.pi * y / b),
              -5, 40, points=[0], limit=200)[0]
assert np.isclose(tunnel, 1 + b ** 2 / 24, atol=1e-4)


def show(site):
    return '(' + ', '.join(f'{c / 2:g}' for c in site) + ')'


print('all six-jump walks:', 8 ** 6)
print('displacing and order-restoring walks, 1 to 6 jumps:',
      [len(displaced[n]) for n in range(1, 7)])
print('six-jump retracings ending at the start:', returned[6])
for name, members in kinds.items():
    print(f'directed cycles, {name}: {len(members)}')
print(f'sum of squared displacements, A: {sum_A:g} a^2, B: {sum_B:g} a^2')
print(f'lattice parameter a = {a_nm:.2f} nm')
print(f'u = {u:.2f} eV, w = {w:.2f} eV, Q0 = {Q0:.2f} eV')
print(f'attempt frequency = {nu:.1e} s^-1')
print(f'temperature = {T:.0f} K, kT = {kT:.4f} eV')
print('example [110] cycle, coordinates in units of a:')
walk = example + example[:3]
example_states = cycle_states(example)
for i in range(6):
    state = example_states[i + 1]
    moved = state[walk[i]]
    contents = ''.join(state.get(s, host(s)) for s in example)
    n_aa, n_bb, _ = bond_counts(state)
    print(f'jump {i + 1}: V {show(walk[i])} -> {show(walk[i + 1])}, '
          f'{moved} moves, ring {contents}, N_AA={n_aa}, N_BB={n_bb}, '
          f'E={E[i + 1]:.3f} eV, saddle={S[i]:.3f} eV')
print(f'highest saddle = {S.max():.3f} eV')
print(f'rate of one isolated cycle = {k_cycle:.3e} s^-1')
k_cool = cycle_rate(S, k_boltzmann * 900 / charge)
print(f'rate of one isolated cycle at 900 K = {k_cool:.3e} s^-1')
print(f'vacancy diffusion coefficient from isolated cycles = {D_nm2 * 1e-14:.3e} cm^2/s')
print(f'96 isolated cycles, total rate = {isolated_rate:.3e} s^-1')
print(f'with shared jumps, total rate = {shared_rate:.3e} s^-1')
print(f'with sharing and dwell time = {passage_rate:.3e} s^-1')
print(f'last rate / isolated rate = {passage_rate / isolated_rate:.3f}')
print(f'second-neighbour unlike-pair energy = {x2:.2f} eV')
for name, members in kinds.items():
    E2, S2 = profile(members[0], x2)
    factor = cycle_rate(S2, kT) / k_cycle
    print(f'with it, {name}: top state {E2.max():.3f} eV, '
          f'top saddle {S2.max():.3f} eV, rate factor {factor:.3f}')
print(f'distant A-B exchange energy = {swap_energy:.3f} eV')
print(f'thermal antisite fraction, dilute estimate = {antisite:.4f}')
print(f'sites next to the example ring = {len(shell)}')
print(f'antisites there without enrichment near V = {len(shell) * antisite:.3f}')
print(f'break-even barrier of direct a<100> jumps = {direct_barrier:.3f} eV')
print(f'tunnelling factor on a jump rate = {tunnel:.4f}')
print('all tests passed')
```

Output:

```
all six-jump walks: 262144
displacing and order-restoring walks, 1 to 6 jumps: [0, 0, 0, 0, 0, 96]
six-jump retracings ending at the start: 2192
directed cycles, [110]: 24
directed cycles, bent [100]: 48
directed cycles, straight [100]: 24
sum of squared displacements, A: 120 a^2, B: 240 a^2
lattice parameter a = 0.30 nm
u = 0.05 eV, w = 0.07 eV, Q0 = 0.60 eV
attempt frequency = 1.0e+13 s^-1
temperature = 1200 K, kT = 0.1034 eV
example [110] cycle, coordinates in units of a:
jump 1: V (0, 0, 0) -> (0.5, 0.5, 0.5), B moves, ring BVAB, N_AA=0, N_BB=7, E=0.490 eV, saddle=0.845 eV
jump 2: V (0.5, 0.5, 0.5) -> (1, 1, 0), A moves, ring BAVB, N_AA=6, N_BB=7, E=0.790 eV, saddle=1.240 eV
jump 3: V (1, 1, 0) -> (0.5, 0.5, -0.5), B moves, ring BABV, N_AA=6, N_BB=12, E=1.140 eV, saddle=1.565 eV
jump 4: V (0.5, 0.5, -0.5) -> (0, 0, 0), B moves, ring VABB, N_AA=6, N_BB=7, E=0.790 eV, saddle=1.565 eV
jump 5: V (0, 0, 0) -> (0.5, 0.5, 0.5), A moves, ring AVBB, N_AA=0, N_BB=7, E=0.490 eV, saddle=1.240 eV
jump 6: V (0.5, 0.5, 0.5) -> (1, 1, 0), B moves, ring ABVB, N_AA=0, N_BB=0, E=0.000 eV, saddle=0.845 eV
highest saddle = 1.565 eV
rate of one isolated cycle = 1.281e+06 s^-1
rate of one isolated cycle at 900 K = 8.488e+03 s^-1
vacancy diffusion coefficient from isolated cycles = 2.306e-08 cm^2/s
96 isolated cycles, total rate = 1.230e+08 s^-1
with shared jumps, total rate = 1.153e+08 s^-1
with sharing and dwell time = 1.054e+08 s^-1
last rate / isolated rate = 0.857
second-neighbour unlike-pair energy = 0.01 eV
with it, [110]: top state 1.310 eV, top saddle 1.710 eV, rate factor 0.250
with it, bent [100]: top state 1.290 eV, top saddle 1.695 eV, rate factor 0.289
with it, straight [100]: top state 1.300 eV, top saddle 1.700 eV, rate factor 0.276
distant A-B exchange energy = 0.960 eV
thermal antisite fraction, dilute estimate = 0.0096
sites next to the example ring = 22
antisites there without enrichment near V = 0.212
break-even barrier of direct a<100> jumps = 1.331 eV
tunnelling factor on a jump rate = 1.0067
all tests passed
```
